# Zero-bias resistance of a thermionic contact on n-GaN: a numerical check

```python
"""Specific contact resistance of a thermionic-emission contact.

Result under test:  rho = k/(q A T) * exp(phi/(k T)),
with A = 4 pi q m k^2/h^3 the Richardson constant, phi the barrier top
above the Fermi level at zero bias, m the effective mass, T the temperature.
The reference is a momentum-space integral of the emitted flux with Fermi
statistics. Some neglected effects are then sized for lightly doped n-GaN;
quantum reflection at the real barrier and metal is not among them.
Internally: SI units, with energies in eV where the name ends in _ev.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

q, k, h, hbar = const.e, const.k, const.h, const.hbar
m0, eps0, pi = const.m_e, const.epsilon_0, np.pi

# Chosen inputs; the material values are rough typical ones for n-GaN.
phi_ev, mass, T = 0.5, 0.2, 300.0
donors = 1e16 * 1e6            # m^-3
eps_static, eps_fast = 9.5, 5.3
mobility = 800e-4              # m^2/(V s)
mass_plane = 0.22              # alternative in-plane mass
kt_ev = k * T / q


def richardson(mass_ratio):
    return 4 * pi * q * mass_ratio * m0 * k**2 / h**3


def resistance(barrier_ev, temp, mass_ratio):
    """Derived formula, in ohm m^2."""
    prefactor = k / (q * richardson(mass_ratio) * temp)
    return prefactor * np.exp(barrier_ev * q / (k * temp))


def emitted_flux(barrier_ev, bias, xi_ev, masses=(mass, mass, mass)):
    """Current density from bulk electrons able to pass the barrier."""
    mx, my, mz = (m0 * r for r in masses)
    e_min = (barrier_ev - xi_ev - bias) * q
    p_low = np.sqrt(2 * mx * e_min)
    p_high = np.sqrt(2 * mx * (e_min + 40 * k * T))
    node, weight = np.polynomial.legendre.leggauss(64)
    px = 0.5 * (p_high - p_low) * node + 0.5 * (p_high + p_low)
    wx = 0.5 * (p_high - p_low) * weight
    py_max = np.sqrt(80 * my * k * T)
    pz_max = np.sqrt(80 * mz * k * T)
    py, wy = py_max * node, py_max * weight
    pz, wz = pz_max * node, pz_max * weight
    energy = (px[:, None, None]**2 / (2 * mx)
              + py[None, :, None]**2 / (2 * my)
              + pz[None, None, :]**2 / (2 * mz) + xi_ev * q)
    occupation = 1 / (1 + np.exp(energy / (k * T)))
    total = np.einsum('i,j,k,ijk->', wx * px / mx, wy, wz, occupation)
    return 2 * q / h**3 * total


# Bulk and depletion layer
n_band = 2 * (2 * pi * mass * m0 * k * T / h**2)**1.5
xi_ev = kt_ev * np.log(n_band / donors)
bending_ev = phi_ev - xi_ev
eps = eps_static * eps0
width = np.sqrt(2 * eps * bending_ev / (q * donors))
field = 2 * bending_ev / width

# Flux: absolute size, independence of bulk Fermi level, and mass rule
A = richardson(mass)
J0 = A * T**2 * np.exp(-phi_ev / kt_ev)
for trial_xi in (xi_ev, 0.08):
    assert abs(emitted_flux(phi_ev, 0, trial_xi) / J0 - 1) < 1e-6
for bias in (-0.05, 0.05):
    expected = J0 * np.exp(bias / kt_ev)
    assert abs(emitted_flux(phi_ev, bias, xi_ev) / expected - 1) < 1e-6
flux_aniso = emitted_flux(phi_ev, 0, xi_ev, (0.3, 0.15, 0.25))
mass_rule = np.sqrt(0.15 * 0.25)
assert abs(flux_aniso / (J0 * mass_rule / mass) - 1) < 1e-6

# Zero-bias slope, for a fixed barrier and for one that moves with bias


def net_current(bias, barrier_slope=0.0):
    barrier = phi_ev + barrier_slope * bias
    return (emitted_flux(barrier, bias, xi_ev)
            - emitted_flux(barrier, 0, xi_ev))


rho = resistance(phi_ev, T, mass)
step = 1e-4
for slope in (0.0, 0.05):
    conductance = (net_current(step, slope)
                   - net_current(-step, slope)) / (2 * step)
    assert abs(conductance * rho - 1) < 1e-4
    if slope == 0.0:
        rho_numeric = 1 / conductance
assert abs(rho * 1e4 - 3) < 0.1
ratio_forward = net_current(0.01) * rho / 0.01
ratio_reverse = net_current(-0.01) * rho / (-0.01)

# Image force: closed formulas against the maximum of the full profile
lowering = np.sqrt(q * field / (4 * pi * eps))
lowering_fast = np.sqrt(q * field / (4 * pi * eps_fast * eps0))
x_top = np.sqrt(q / (16 * pi * eps * field))
omega = np.sqrt(2 * q * field / (mass * m0 * x_top))
quantum_ev = hbar * omega / q


def profile_ev(x_nm):
    x = x_nm * 1e-9
    return (-field * x + field * x**2 / (2 * width)
            - q / (16 * pi * eps * x))


top = minimize_scalar(lambda x: -profile_ev(x), bounds=(0.3, 20),
                      method='bounded', options={'xatol': 1e-8})
assert abs(top.fun / lowering - 1) < 0.02
d = 0.02
curvature = (profile_ev(top.x + d) - 2 * profile_ev(top.x)
             + profile_ev(top.x - d)) / (d * 1e-9)**2
quantum_numeric = hbar * np.sqrt(-curvature * q / (mass * m0)) / q
assert abs(quantum_numeric / quantum_ev - 1) < 0.03

# Inverted parabola: transmission from the wave equation


def parabola_transmission(energy):
    """Energy from the top in units of hbar*omega; outgoing wave at right."""
    edge = 12.0
    wave = np.sqrt(edge**2 + 2 * energy)
    log_slope = edge / (2 * wave**2)
    start = [1.0 + 0j, 1j * wave - log_slope]
    sol = solve_ivp(lambda x, y: [y[1], -(x * x + 2 * energy) * y[0]],
                    (edge, -edge), start, method='DOP853',
                    rtol=1e-9, atol=1e-11)
    psi, dpsi = sol.y[:, -1]
    incoming = 0.5 * (psi + (dpsi - log_slope * psi) / (1j * wave))
    return 1 / abs(incoming)**2


for energy in (-0.3, 0.0, 0.4):
    formula = 1 / (1 + np.exp(-2 * pi * energy))
    assert abs(parabola_transmission(energy) - formula) < 1e-3

y = quantum_ev / (2 * kt_ev)
assert y < pi
tunnel_factor = y / np.sin(y)
thermal_average = quad(lambda e: np.exp(-e) / (1 + np.exp(-pi * e / y)),
                       -12, 40, points=[0], limit=200)[0]
assert abs(thermal_average / tunnel_factor - 1) < 1e-6

# Drift and diffusion through the depletion layer, in series


def inverse_density(s):
    edge_ev = xi_ev + bending_ev * (1 - s)**2
    return np.exp(edge_ev / kt_ev) / n_band


rho_drift = width * quad(inverse_density, 0, 1, limit=200)[0] / (q * mobility)
n_surface = n_band * np.exp(-phi_ev / kt_ev)
rho_drift_simple = kt_ev / (q * mobility * n_surface * field)
assert abs(rho_drift / rho_drift_simple - 1) < 0.06

# Degeneracy: Fermi against Boltzmann occupation in the zero-bias slope
boltz = np.exp(-phi_ev / kt_ev)
degeneracy = 1 - np.log1p(boltz) / boltz
assert 0 < degeneracy < 1e-6

rho_layer = 1e-6 / (q * donors * mobility)
target = 1e-5 * 1e-4
phi_target = kt_ev * np.log(target * q * A * T / k)
assert abs(resistance(phi_target, T, mass) / target - 1) < 1e-9

print(f"barrier top {phi_ev:.2f} eV, mass {mass:.2f} m0, T {T:.0f} K")
print(f"donors {donors*1e-6:.1e} cm^-3")
print(f"mobility {mobility*1e4:.0f} cm2/Vs")
print(f"relative permittivity: static {eps_static}, fast {eps_fast}")
print(f"thermal energy kT = {kt_ev:.6f} eV")
print(f"Richardson constant = {A*1e-4:.3f} A/(cm2 K2)")
print(f"prefactor k/(qAT) = {k/(q*A*T)*1e4:.4e} ohm cm2")
print(f"exponent phi/kT = {phi_ev/kt_ev:.3f}")
print(f"exp(phi/kT) = {np.exp(phi_ev/kt_ev):.4e}")
print(f"contact resistance, formula = {rho*1e4:.3f} ohm cm2")
print(f"contact resistance, quadrature = {rho_numeric*1e4:.3f} ohm cm2")
print(f"saturation current J0 = {J0*1e-4*1e3:.3f} mA/cm2")
print(f"J/(V/rho) at +10 mV = {ratio_forward:.3f}")
print(f"J/(V/rho) at -10 mV = {ratio_reverse:.3f}")
print(f"band density of states = {n_band*1e-6:.3e} cm^-3")
print(f"bulk band edge above Fermi level = {xi_ev:.4f} eV")
print(f"band bending = {bending_ev:.4f} eV")
print(f"depletion width = {width*1e9:.1f} nm")
print(f"surface field, abrupt depletion edge = {field*1e-8:.4f} MV/cm")
print(f"image lowering, static = {lowering:.4f} eV")
print(f"image lowering, fast permittivity = {lowering_fast:.4f} eV")
rho_low = resistance(phi_ev - lowering, T, mass)
rho_fast = resistance(phi_ev - lowering_fast, T, mass)
print(f"rho if 0.5 eV is before lowering = {rho_low*1e4:.3f} ohm cm2")
print(f"same, fast permittivity = {rho_fast*1e4:.3f} ohm cm2")
print(f"distance of barrier top from metal = {x_top*1e9:.2f} nm")
print(f"hbar*omega at barrier top = {quantum_ev:.4f} eV")
print(f"y = hbar*omega/(2kT) = {y:.4f}")
print(f"conductance factor for a complete parabola = {tunnel_factor:.4f}")
print(f"surface electron density = {n_surface*1e-6:.3e} cm^-3")
print(f"drift-diffusion resistance, sharp top = {rho_drift*1e4:.3f} ohm cm2")
print(f"its simple estimate = {rho_drift_simple*1e4:.3f} ohm cm2")
print(f"relative degeneracy correction = {degeneracy:.1e}")
rho_plane = resistance(phi_ev, T, mass_plane)
print(f"rho for in-plane mass {mass_plane} = {rho_plane*1e4:.3f} ohm cm2")
for hot in (400.0, 500.0):
    value = resistance(phi_ev, hot, mass) * 1e4
    print(f"rho at {hot:.0f} K, same barrier = {value:.3e} ohm cm2")
print(f"resistance of 1 um bulk layer = {rho_layer*1e4:.2e} ohm cm2")
print(f"factor in rho per 0.1 eV of barrier = {np.exp(0.1/kt_ev):.1f}")
print(f"barrier for 1e-5 ohm cm2 at 300 K = {phi_target:.4f} eV")
print("success")
```

Printed output:

```
barrier top 0.50 eV, mass 0.20 m0, T 300 K
donors 1.0e+16 cm^-3
mobility 800 cm2/Vs
relative permittivity: static 9.5, fast 5.3
thermal energy kT = 0.025852 eV
Richardson constant = 24.035 A/(cm2 K2)
prefactor k/(qAT) = 1.1951e-08 ohm cm2
exponent phi/kT = 19.341
exp(phi/kT) = 2.5097e+08
contact resistance, formula = 2.999 ohm cm2
contact resistance, quadrature = 2.999 ohm cm2
saturation current J0 = 8.619 mA/cm2
J/(V/rho) at +10 mV = 1.221
J/(V/rho) at -10 mV = 0.829
band density of states = 2.244e+18 cm^-3
bulk band edge above Fermi level = 0.1400 eV
band bending = 0.3600 eV
depletion width = 194.4 nm
surface field, abrupt depletion edge = 0.0370 MV/cm
image lowering, static = 0.0237 eV
image lowering, fast permittivity = 0.0317 eV
rho if 0.5 eV is before lowering = 1.200 ohm cm2
same, fast permittivity = 0.879 ohm cm2
distance of barrier top from metal = 3.20 nm
hbar*omega at barrier top = 0.0297 eV
y = hbar*omega/(2kT) = 0.5745
conductance factor for a complete parabola = 1.0572
surface electron density = 8.943e+09 cm^-3
drift-diffusion resistance, sharp top = 0.634 ohm cm2
its simple estimate = 0.609 ohm cm2
relative degeneracy correction = 2.0e-09
rho for in-plane mass 0.22 = 2.727 ohm cm2
rho at 400 K, same barrier = 1.787e-02 ohm cm2
rho at 500 K, same barrier = 7.859e-04 ohm cm2
resistance of 1 um bulk layer = 7.80e-05 ohm cm2
factor in rho per 0.1 eV of barrier = 47.9
barrier for 1e-5 ohm cm2 at 300 K = 0.1740 eV
success
```
